\section*{Question}

A normal-conducting Al island is joined to a grounded normal Al lead by a wide Al/AlO$_x$ tunnel junction and coupled capacitively to a gate. The model has an assumed 10000 spin-degenerate channels of equal transmission. Its partition function is split by phase winding, $Z=\sum_W Z_W e^{2\pi i W n_g}$, with $n_g$ the gate charge in units of $e$. I have two values, made for an exercise and rounded like the output of a Monte Carlo calculation:

\begin{center}
\begin{tabular}{cc}
$T$ (K) & $y=\ln(Z_0/Z_1)$\\
2 & 44.3\\
4 & 83.9
\end{tabular}
\end{center}

Each $y$ has an independent standard error $\sigma=$ 0.05, rounding included. What are $E_c=e^2/2C$, with $C$ the island's total capacitance, and $g=R_K/R_T$, with $R_K=h/e^2$? How large are their errors?

\section*{Answer}

Set $\hbar=k_B=1$ and $\beta=1/T$, so $E_c$ comes out in kelvin.

\textbf{The action.} Write tunnelling as $H_T=Xe^{i\varphi}+\mathrm{h.c.}$, where $X$ transfers an electron. For uncorrelated tunnelling amplitudes and continuous spectra with flat densities of states,
\begin{equation}
\langle X(\tau)X^\dagger(\tau')\rangle=\gamma\,\frac{(\pi T)^2}{\sin^2[\pi T(\tau-\tau')]} .
\end{equation}
The golden rule gives $1/R_T=2\pi e^2\gamma$, hence $\gamma=g/4\pi^2$. For weakly transmitting channels keep the second cumulant, $-\frac12\iint\langle H_TH_T\rangle$. It contains $-\cos(\varphi-\varphi')$; dropping a phase-independent constant leaves the Ambegaokar--Eckern--Sch\"on action
\begin{equation}
S=\int_0^\beta\! d\tau\left[\frac{\dot\varphi^2}{4E_c}-in_g\dot\varphi\right]
+\frac{gT^2}{2}\int_0^\beta\!\!\int_0^\beta\! d\tau\,d\tau'\,
\frac{\sin^2\{[\varphi(\tau)-\varphi(\tau')]/2\}}{\sin^2[\pi T(\tau-\tau')]},
\end{equation}
with $\varphi(\beta)=\varphi(0)+2\pi W$.

\textbf{The winding weights.} Put $\varphi=2\pi WT\tau+\theta$ with $\theta$ periodic. The kinetic term gives $\pi^2W^2T/E_c$ and, with $s=|\tau-\tau'|$, Gaussian fluctuations $\langle(\theta-\theta')^2\rangle=2E_cs(1-Ts)$. Averaging the tunnel term and subtracting $W=0$ from $W=1$ under a common short-time cutoff, which then drops out, gives
\begin{equation}
\langle S_t\rangle_1-\langle S_t\rangle_0=\frac g2\int_0^1\! du\,e^{-(E_c/T)u(1-u)} .
\end{equation}
Terms of $S_t$ linear in $\theta$ vanish by periodicity, so its variance starts at order $(E_c/T)^2$. To first order in $E_c/T$ at fixed $g$,
\begin{equation}
y=\frac{\pi^2T}{E_c}+\frac g2\left(1-\frac{E_c}{6T}\right).
\end{equation}

\textbf{Inversion.} Let $x=E_c/T_1$. Since $T_2=2T_1$, eliminating $g$ yields
\begin{equation}
\frac{2y_2-y_1}{12}\,x^2-\left(y_2-y_1+\frac{\pi^2}{4}\right)x+\pi^2=0,
\qquad
g=\frac{2(y_1-\pi^2/x)}{1-x/6}.
\end{equation}
The larger root exceeds 1 and contradicts the small-$x$ premise. The smaller is $x=$ 0.2499.

\textbf{Errors.} With $m_1=1$, $m_2=2$, differentiate $y_i$:
\begin{equation}
a_i=\frac{\partial y_i}{\partial x}=-\frac{\pi^2m_i}{x^2}-\frac{g}{12m_i},\qquad
b_i=\frac{\partial y_i}{\partial g}=\frac12-\frac{x}{12m_i}.
\end{equation}
Inverting this linear system, with $D=a_1b_2-a_2b_1$,
\begin{equation}
\delta x=\frac{b_2\,\delta y_1-b_1\,\delta y_2}{D},\qquad
\delta g=\frac{a_1\,\delta y_2-a_2\,\delta y_1}{D}.
\end{equation}
Independent errors add in quadrature:
\begin{equation}
\sigma_x=\frac{\sigma\sqrt{b_1^2+b_2^2}}{|D|},\qquad
\sigma_g=\frac{\sigma\sqrt{a_1^2+a_2^2}}{|D|}.
\end{equation}

\textbf{Result.}
\begin{itemize}
\item $E_c=$ 0.4998 $\pm$ 0.0009 K
\item $g=$ 10.0 $\pm$ 0.2
\item $R_T=R_K/g=$ 2570 $\pm$ 62 $\Omega$
\end{itemize}
For $N$ equal spin-degenerate channels $g=2N\mathcal T$, so the model's transmission per channel is $\mathcal T=$ 5.01 × 10⁻⁴. The relative error of $g$ is larger than that of $E_c$: the slope of $y$ against $T$ mainly fixes $E_c$, while $g$ comes from the small remainder after $\pi^2T/E_c$ is subtracted.